# Relaxation of dopant-vacancy pairs after a small temperature step: a program that tests the result

```python
"""
Result under test: for D + V <-> P with dP/dt = kc*D*V - kd*P and fixed totals,
a small deviation of P from equilibrium decays at the rate
    lam = kd + kc*(D_eq + V_eq),
all quantities taken at the final temperature.
D: free dopants, V: free vacancies, P: pairs, kc: capture constant,
kd: dissociation rate, K = kc/kd: association constant.
In the example concentrations are scaled by the total dopant concentration.
Material parameters are round, rough values in the regime of doped rock salt.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import gammaln

KB = const.k / const.e                      # eV/K


def equilibrium_pairs(K, d_tot, v_tot):
    return brentq(lambda p: K * (d_tot - p) * (v_tot - p) - p,
                  0.0, min(d_tot, v_tot), xtol=1e-15, rtol=1e-14)


def linear_rate(kc, kd, d_tot, v_tot):
    p = equilibrium_pairs(kc / kd, d_tot, v_tot)
    return kd + kc * (d_tot + v_tot - 2 * p)


def integrate_species(kc, kd, d_tot, v_tot, p_start, t_end):
    def rhs(t, y):
        net = kc * y[0] * y[1] - kd * y[2]
        return [-net, -net, net]
    return solve_ivp(rhs, (0, t_end),
                     [d_tot - p_start, v_tot - p_start, p_start],
                     method="DOP853", rtol=1e-12, atol=1e-14,
                     dense_output=True, max_step=t_end / 100).sol


def full_solution(t, x_start, lam, kc):
    q = kc * x_start / lam
    decay = np.exp(-lam * t)
    return x_start * decay / (1 - q * (1 - decay))


def late_slope(sol, p_eq, t1, t2):
    return np.log((sol(t1)[2] - p_eq) / (sol(t2)[2] - p_eq)) / (t2 - t1)


# ---- Dimensionless case with unequal totals, started without any pairs
kc0, kd0, dt0, vt0 = 2.0, 1.5, 3.0, 1.0
p0 = equilibrium_pairs(kc0 / kd0, dt0, vt0)
lam0 = linear_rate(kc0, kd0, dt0, vt0)
sol0 = integrate_species(kc0, kd0, dt0, vt0, 0.0, 12 / lam0)
slope0 = late_slope(sol0, p0, 8 / lam0, 10 / lam0)
assert abs(slope0 / lam0 - 1) < 1e-3        # remaining quadratic term
times = np.linspace(0, 8 / lam0, 30)
assert np.max(np.abs(sol0(times)[2] - p0
                     - full_solution(times, -p0, lam0, kc0))) < 1e-8
only_vacancy = kd0 + kc0 * (vt0 - p0)
with_totals = kd0 + kc0 * (dt0 + vt0)
assert min(abs(slope0 - only_vacancy), abs(slope0 - with_totals)) > 1
root_form = np.sqrt(with_totals**2 - 4 * kc0**2 * dt0 * vt0)
assert abs(root_form / slope0 - 1) < 1e-3


# ---- Stochastic pair number: spectral gap of its master equation
def spectral_gap(size):
    n = np.arange(int(vt0 * size) + 1)
    up = kc0 / size * (dt0 * size - n) * (vt0 * size - n)
    down = kd0 * n
    values = eigh_tridiagonal(up + down, -np.sqrt(up[:-1] * down[1:]),
                              eigvals_only=True, select="i",
                              select_range=(0, 1))
    return values[1]


gap_small, gap_large = spectral_gap(400), spectral_gap(800)
assert abs(gap_large / lam0 - 1) < 0.01     # finite-number correction
assert abs(gap_large - lam0) < 0.6 * abs(gap_small - lam0)

# ---- Bound on the nonlinearity parameter, starting fully paired
for K_scan in np.logspace(-3, 6, 19):
    for d_scan in (1.0, 1.5, 5.0):
        p = equilibrium_pairs(K_scan, d_scan, 1.0)
        assert (1 - p) / (1 / K_scan + d_scan + 1 - 2 * p) < 0.5

# ---- Example parameters
T_old, T_new = 398.0, 400.0                 # K
a = 0.56e-7                                 # cm, cubic lattice constant
eps_r = 6.0
E_bind, E_move = 0.50, 0.70                 # eV
attempt = 5e12                              # 1/s
dopant_fraction = 1e-6
sites = 4 / a**3                            # cation sites per cm3
total = sites * dopant_fraction             # cm^-3
contact = a / np.sqrt(2)


def material(T):
    kT = KB * T
    radius = 100 * const.e / (4 * np.pi * const.epsilon_0 * eps_r * kT)
    jump = attempt * np.exp(-E_move / kT)
    diffusion = jump * a**2
    capture = 4 * np.pi * radius * diffusion
    K = 12 / sites * np.exp(E_bind / kT)
    return radius, jump, diffusion, capture, K, capture / K


Rc, jump, diff, kc, K, kd = material(T_new)
kc_old, K_old, kd_old = material(T_old)[3:]
b = kc * total
p_old = equilibrium_pairs(K_old * total, 1.0, 1.0)
p_new = equilibrium_pairs(K * total, 1.0, 1.0)
free = 1 - p_new
lam = linear_rate(b, kd, 1.0, 1.0)
lam_old = linear_rate(kc_old * total, kd_old, 1.0, 1.0)
tau = 1 / lam
x0 = p_old - p_new
q = b * x0 / lam

# Nonlinear relaxation after the temperature step
sol = integrate_species(b, kd, 1.0, 1.0, p_old, 8 * tau)
slope = late_slope(sol, p_new, 4 * tau, 6 * tau)
assert abs(slope / lam - 1) < 1e-3
assert abs(slope / lam_old - 1) > 0.05
t_e = brentq(lambda t: (sol(t)[2] - p_new) / x0 - np.exp(-1), 0, 3 * tau)
assert abs(t_e / (tau * np.log((np.e - q) / (1 - q))) - 1) < 1e-5


def starting_rate(p_start):
    net = b * (1 - p_start)**2 - kd * p_start
    return -net / (p_start - p_new)


p_hot = equilibrium_pairs(material(T_new + 2)[4] * total, 1.0, 1.0)
rate_heating, rate_cooling = starting_rate(p_old), starting_rate(p_hot)
assert abs(rate_heating / (lam * (1 - q)) - 1) < 1e-8
assert rate_heating < lam < rate_cooling

# Amplitude from the temperature derivative of the equilibrium
amplitude_per_K = E_bind / (KB * T_new**2) / (1 / p_new + 2 / free)
h = 0.01
difference = (equilibrium_pairs(material(T_new - h)[4] * total, 1, 1)
              - equilibrium_pairs(material(T_new + h)[4] * total, 1, 1)) / (2*h)
assert abs(difference / amplitude_per_K - 1) < 1e-5
x0_linear = amplitude_per_K * (T_new - T_old)

# Mass action from the most probable number of pairs
count = 20000
n = np.arange(1, count)
log_weight = (n * (np.log(12) + E_bind / (KB * T_new))
              + (2 * count - n) * np.log(count / dopant_fraction)
              - gammaln(n + 1) - 2 * gammaln(count - n + 1))
p_count = n[np.argmax(log_weight)] / count
assert abs(p_count - p_new) < 2 / count     # integer resolution

# Steady inward flux 4*pi*D*Rc in the Coulomb field, absorbing contact
profile = solve_ivp(lambda u, c: Rc / np.exp(u) * (1 - c),
                    (np.log(contact), np.log(100 * Rc)), [0.0],
                    method="Radau", rtol=1e-9, atol=1e-11)
assert abs(profile.y[0, -1] - 1) < 1e-5

# Cation sites around a dopant; coordinates are multiples of a/2
half = int(Rc / a) + 2
grid = np.arange(-half, half + 1)
points = np.array(np.meshgrid(grid, grid, grid)).reshape(3, -1).T
points = points[points.sum(axis=1) % 2 == 0]
square = (points**2).sum(axis=1)
nearest = points[square == 2]
assert len(nearest) == 12
assert abs(0.5 * jump * np.sum((nearest[:, 0] * a / 2)**2) / diff - 1) < 1e-12

# Vacancy conductivity and the dielectric rate
mobility = diff / (KB * T_new)              # cm2/Vs
sigma = const.e * mobility * free * total   # S/cm
dielectric_rate = sigma / (const.epsilon_0 * eps_r / 100)
assert abs(dielectric_rate / (b * free) - 1) < 1e-9


# ---- Sizes of neglected effects
def screened_net(p):
    ions = 2 * (1 - p) * total
    activity = np.exp(-Rc * np.sqrt(4 * np.pi * Rc * ions))
    return b * activity * (1 - p)**2 - kd * p


p_screen = brentq(screened_net, 0, 1, xtol=1e-14)
step = 1e-5
lam_screen = -(screened_net(p_screen + step)
               - screened_net(p_screen - step)) / (2 * step)
screen_shift = lam_screen / lam - 1


def outer_weight(cutoff):
    r = a / 2 * np.sqrt(square[square > 2])
    r = r[r <= cutoff]
    return np.sum(np.exp(Rc / r)) / (12 * np.exp(E_bind / (KB * T_new)))


outer = outer_weight(Rc / 2)
outer_cut_shift = outer - outer_weight(0.4 * Rc)
lam_outer = linear_rate(b, kd / (1 + outer), 1.0, 1.0)
transient = Rc / np.sqrt(np.pi * diff * tau)
E_schottky = 2.4                            # eV, rough
intrinsic = np.exp(-E_schottky / (2 * KB * T_new)) / (free * dopant_fraction)
thickness, heat_diffusivity = 0.01, 0.02    # cm, cm2/s, rough
heat_time = thickness**2 / (np.pi**2 * heat_diffusivity)
E_pair_move, pair_radius = 0.90, 1e-7       # eV, cm, rough
# Twelve free jumps, an upper estimate: a bound pair moves its dopant only by
# dopant-vacancy exchange, which gives about 1/12 of this coefficient
pair_diff = attempt * np.exp(-E_pair_move / (KB * T_new)) * a**2
pair_rate = 4 * np.pi * pair_radius * 2 * pair_diff * p_new * total
assert heat_time < 0.01 * tau and intrinsic < 1e-3

print("UNEQUAL TOTALS, dimensionless")
print(f"kc, kd, D total, V total: {kc0}, {kd0}, {dt0}, {vt0}")
print(f"equilibrium P, D, V: {p0:.4f}, {dt0-p0:.4f}, {vt0-p0:.4f}")
print(f"rate formula / integrated late rate: {lam0:.5f} / {slope0:.5f}")
print(f"wrong rate, free vacancies only: {only_vacancy:.4f}")
print(f"wrong rate, total concentrations: {with_totals:.4f}")
print(f"stochastic gap, sizes 400 / 800: {gap_small:.5f} / {gap_large:.5f}")
print("EXAMPLE INPUTS, rough rock-salt regime")
print(f"initial / final temperature: {T_old:.0f} / {T_new:.0f} K")
print(f"lattice constant: {a*1e7:.2f} nm; relative permittivity: {eps_r:.1f}")
print(f"binding / migration energy: {E_bind:.2f} / {E_move:.2f} eV")
print(f"attempt frequency: {attempt:.1e} 1/s")
print(f"dopant site fraction: {dopant_fraction:.1e}")
print("EXAMPLE RESULTS at final temperature unless stated")
print(f"cation site density: {sites:.4e} cm^-3")
print(f"total dopant = total vacancy: {total:.4e} cm^-3")
print(f"thermal energy: {KB*T_new:.5f} eV")
print(f"Coulomb radius / contact distance: {Rc*1e7:.3f} / {contact*1e7:.3f} nm")
print(f"jump rate to one site: {jump:.4e} 1/s")
print(f"vacancy diffusion coefficient: {diff:.4e} cm2/s")
print(f"capture constant: {kc:.4e} cm3/s")
print(f"association constant: {K:.4e} cm3")
print(f"dissociation rate: {kd:.5f} 1/s")
print(f"paired fraction, initial / final: {p_old:.6f} / {p_new:.6f}")
print(f"free dopant = free vacancy: {free*total:.4e} cm^-3")
print(f"capture constant times free sum: {2*b*free:.5f} 1/s")
print(f"relaxation rate: {lam:.5f} 1/s; time: {tau:.5f} s")
print(f"integrated late rate: {slope:.5f} 1/s")
print(f"rate formula at initial temperature: {lam_old:.5f} 1/s")
print(f"initial pair excess, full / linear: {x0:.6f} / {x0_linear:.6f}")
print(f"free-vacancy rise after heating: {100*x0/(1-p_old):.3f} %")
print(f"nonlinearity q: {q:.5f}; integrated 1/e time: {t_e:.5f} s")
print(f"starting rate, 2 K heating: {rate_heating:.5f} 1/s")
print(f"starting rate, 2 K cooling: {rate_cooling:.5f} 1/s")
print(f"vacancy mobility: {mobility:.3e} cm2/Vs")
print(f"conductivity: {sigma:.3e} S/cm")
print(f"dielectric rate: {dielectric_rate:.5f} 1/s")
print("NEGLECTED EFFECTS, estimates")
print(f"static screening at fixed kd, rate change: {100*screen_shift:.2f} %")
print(f"point-charge outer-shell weight / nearest shell: {100*outer:.2f} %")
print(f"its shift, cutoff 0.4 to 0.5 radius: {100*outer_cut_shift:.3f} %")
print(f"point-charge outer shells, rate change: {100*(lam_outer/lam-1):.2f} %")
print(f"transient capture at one lifetime: {100*transient:.2f} %")
print(f"Schottky energy, rough: {E_schottky:.1f} eV")
print(f"pure-crystal / free vacancies: {intrinsic:.2e}")
print(f"sample thickness: {thickness*10:.2f} mm")
print(f"heat diffusivity, rough: {heat_diffusivity:.3f} cm2/s")
print(f"heating time constant: {heat_time*1000:.3f} ms")
print(f"pair migration energy, rough: {E_pair_move:.2f} eV")
print(f"pair encounter radius, rough: {pair_radius*1e7:.1f} nm")
print(f"pair encounter / relaxation rate, upper estimate: {pair_rate/lam:.2e}")
print("all assertions hold")
```

Printed output:

```
UNEQUAL TOTALS, dimensionless
kc, kd, D total, V total: 2.0, 1.5, 3.0, 1.0
equilibrium P, D, V: 0.7500, 2.2500, 0.2500
rate formula / integrated late rate: 6.50000 / 6.50018
wrong rate, free vacancies only: 2.0000
wrong rate, total concentrations: 9.5000
stochastic gap, sizes 400 / 800: 6.50110 / 6.50055
EXAMPLE INPUTS, rough rock-salt regime
initial / final temperature: 398 / 400 K
lattice constant: 0.56 nm; relative permittivity: 6.0
binding / migration energy: 0.50 / 0.70 eV
attempt frequency: 5.0e+12 1/s
dopant site fraction: 1.0e-06
EXAMPLE RESULTS at final temperature unless stated
cation site density: 2.2777e+22 cm^-3
total dopant = total vacancy: 2.2777e+16 cm^-3
thermal energy: 0.03447 eV
Coulomb radius / contact distance: 6.963 / 0.396 nm
jump rate to one site: 7.5746e+03 1/s
vacancy diffusion coefficient: 2.3754e-11 cm2/s
capture constant: 2.0783e-16 cm3/s
association constant: 1.0505e-15 cm3
dissociation rate: 0.19784 1/s
paired fraction, initial / final: 0.821357 / 0.815399
free dopant = free vacancy: 4.2046e+15 cm^-3
capture constant times free sum: 1.74772 1/s
relaxation rate: 1.94555 1/s; time: 0.51399 s
integrated late rate: 1.94532 1/s
rate formula at initial temperature: 1.70182 1/s
initial pair excess, full / linear: 0.005958 / 0.006014
free-vacancy rise after heating: 3.335 %
nonlinearity q: 0.01450; integrated 1/e time: 0.51875 s
starting rate, 2 K heating: 1.91735 1/s
starting rate, 2 K cooling: 1.97428 1/s
vacancy mobility: 6.891e-10 cm2/Vs
conductivity: 4.642e-13 S/cm
dielectric rate: 0.87386 1/s
NEGLECTED EFFECTS, estimates
static screening at fixed kd, rate change: -13.27 %
point-charge outer-shell weight / nearest shell: 10.10 %
its shift, cutoff 0.4 to 0.5 radius: 0.076 %
point-charge outer shells, rate change: -4.74 %
transient capture at one lifetime: 11.24 %
Schottky energy, rough: 2.4 eV
pure-crystal / free vacancies: 4.12e-09
sample thickness: 0.10 mm
heat diffusivity, rough: 0.020 cm2/s
heating time constant: 0.507 ms
pair migration energy, rough: 0.90 eV
pair encounter radius, rough: 1.0 nm
pair encounter / relaxation rate, upper estimate: 1.72e-03
all assertions hold
```
